# Stable surface-impedance recursion for stripe-domain fields in multilayers

## Definitions and conventions

Flat layers are stacked along $z$, which points upward. Layer $j$ has thickness $h_j$, relative permittivities $\epsilon_x,\epsilon_z$, and a spontaneous polarization along $z$ that is uniform in $z$ and periodic in $x$ with period $L$. The problem is electrostatic, the domain walls are straight, and the polarization is prescribed, not relaxed in the field it produces.

Displacement $D$, polarization $P$ and sheet charge $\sigma$ are divided by $\epsilon_0$ and measured in V/nm. The potential $\phi$ is in V and an impedance $\phi/D$ is a length in nm. A field of 1 V/nm is 10 MV/cm.

Let up domains fill a fraction $f$ of the period, with one centred on $x=0$. The polarization is $+P$ there and $-P$ elsewhere. Its mean is $P_0=P(2f-1)$. For $n\ge1$ and $k=2\pi n/L$, the constant $-P$ does not contribute, and the cosine coefficient is

$$P_n=\frac{2}{L}\int_{-fL/2}^{fL/2}2P\cos kx\,dx=\frac{8P}{kL}\sin\frac{kfL}{2}=\frac{4P}{n\pi}\sin(n\pi f).$$

The equations are linear and the layers uniform in $x$, so each harmonic is solved separately. Below, $\phi,D,P,\sigma$ denote amplitudes of one harmonic.

## One layer

Split off the dielectric part of the displacement, $d=D-P=-\epsilon_z\,d\phi/dz$. The in-plane displacement is $-\epsilon_x\partial_x\phi$, whose $x$-derivative has amplitude $\epsilon_xk^2\phi$. Since $P$ does not depend on $z$ inside the layer, Gauss's law reads $dd/dz=-\epsilon_xk^2\phi$. With $u$ the depth below the top face, $d/du=-d/dz$ and

$$\frac{d\phi}{du}=\frac{d}{\epsilon_z}=\kappa Z_c\,d,\qquad \frac{dd}{du}=\epsilon_xk^2\phi=\frac{\kappa}{Z_c}\phi,$$

$$\kappa=k\sqrt{\epsilon_x/\epsilon_z},\qquad Z_c=\frac{1}{k\sqrt{\epsilon_x\epsilon_z}} .$$

Write $C=\cosh\kappa h$, $S=\sinh\kappa h$, $t=\tanh\kappa h$. From top values $\phi_t,d_t$ the bottom values are

$$\phi_b=C\phi_t+Z_cS\,d_t,\qquad d_b=C\,d_t+\frac{S}{Z_c}\phi_t. \tag{1}$$

Multiplying such matrices gives the transfer-matrix method. Its entries grow as $e^{\kappa h}$, while the wanted solution stays bounded because growing parts cancel. A relative rounding error $\varepsilon$ in the starting value spoils this cancellation and reaches the far side as roughly $\varepsilon e^{\sum\kappa_jh_j}$.

## The recursion

Everything above a given plane acts on the region below through one linear relation,

$$\phi=Z D+s .$$

Here $Z$ is the surface impedance seen looking up and $s$ is the potential produced by the sources above when $D=0$ at the plane.

**Start.** In a linear Thomas–Fermi electrode with permittivity $\epsilon_m$ and screening length $\lambda$, the deviation from the electrode voltage obeys $\phi''=q^2\phi$ with $q^2=k^2+\lambda^{-2}$. Above the stack it decays as $e^{-qz}$, so $D=-\epsilon_m\phi'=\epsilon_mq\,\phi$ and

$$Z_m=\frac{1}{\epsilon_mq}=\frac{\lambda}{\epsilon_m\sqrt{1+k^2\lambda^2}} .$$

The sweep starts with $Z=Z_m$ and $s=V_t$, where the top voltage $V_t$ is nonzero only for $k=0$. An ideal metal has $Z_m=0$.

**Enter a layer.** Substituting $D=d+P$ gives $\phi_t=Zd_t+e$ with $e=s+ZP$.

**Cross the layer.** Put this into (1) and define $N=1+Zt/Z_c$:

$$\phi_b=d_t(ZC+Z_cS)+eC,\qquad d_b=d_t\,CN+\frac{eS}{Z_c}.$$

The second equation, solved for $d_t$, gives

$$d_t=T d_b-G e,\qquad T=\frac{1}{CN},\qquad G=\frac{t}{Z_cN}. \tag{2}$$

Inserting (2) in the first gives $\phi_b=Z_bd_b+e_b$, where

$$Z_b=\frac{ZC+Z_cS}{CN}=\frac{Z+Z_ct}{N},\qquad e_b=eC-Z_b\frac{eS}{Z_c}=eC\left(1-\frac{Z_bt}{Z_c}\right).$$

The bracket equals $(N-Zt/Z_c-t^2)/N=(1-t^2)/N$, and $C(1-t^2)=1/C$. Hence

$$e_b=Te. \tag{3}$$

**Leave the layer.** With $d_b=D-P$, the relation becomes $\phi=Z_bD+s_b$, $s_b=e_b-Z_bP$.

**Cross a charged interface.** A free sheet charge makes $D_{\rm above}=D_{\rm below}+\sigma$, so $s$ is replaced by $s+Z\sigma$. Bound charge needs no such term, because $P$ is already contained in $D$.

**Close and return.** The potential in the bottom electrode decays downward, which reverses the sign: $\phi=V_b-Z_mD$. Equating this to $ZD+s$ gives

$$D=\frac{V_b-s}{Z+Z_m}.$$

The upward sweep then applies (2), $\phi_t=Zd_t+e$ and $D=d_t+P$ in each layer, adding $\sigma$ at charged interfaces. The work per harmonic is proportional to the number of layers.

No growing exponential is evaluated: $t$ is bounded by one, and $1/C=2E/(1+E^2)$ with $E=e^{-\kappa h}$.

## Error analysis

Differentiating $Z_b$ with respect to $Z$ gives

$$\frac{dZ_b}{dZ}=\frac{N-(Z+Z_ct)t/Z_c}{N^2}=\frac{1-t^2}{N^2}=T^2\le1 .$$

An absolute error in the impedance therefore shrinks across a layer. For $Z>0$ a relative error is multiplied by

$$T^2\frac{Z}{Z_b}=\frac{1}{C^2N}\,\frac{Z}{Z+Z_ct}\le1 ,$$

so it does not grow either. The same behaviour appears in the reflection coefficient $r=(Z-Z_c)/(Z+Z_c)$. Since $Z_b\mp Z_c=(Z\mp Z_c)(1\mp t)/N$, one has $r_b=re^{-2\kappa h}$. A thick layer forgets what lies above it.

For the sources, the natural measure is $e/Z$, a displacement. From (3),

$$\frac{e_b}{Z_b}=\frac{1}{C}\,\frac{Z}{Z+Z_ct}\,\frac{e}{Z},$$

whose prefactor is at most one. Entering a layer adds $P$ to $s/Z$, and a charged interface adds $\sigma$. Thus $|s/Z|$ is bounded by a sum of source strengths (plus, for $k=0$, the voltage term) and not by an exponential.

Errors in $Z$ also enter through the coefficients. Differentiation gives $\partial T/\partial Z=-TG$ and $\partial G/\partial Z=-G^2$. Because $GZ=Zt/(Z_c+Zt)<1$, a relative error $\rho$ in $Z$ causes relative errors below $\rho$ in both $T$ and $G$, to first order. Rounding of $\kappa h$ changes $E$ by about $\varepsilon\kappa hE$, and $\kappa h e^{-\kappa h}\le1/e$. The upward sweep multiplies an existing error in $d$ by $T\le1$. Local errors can add up with the number of layers, but thickness does not amplify them.

These bounds are relative to the source scale. A potential that is tiny because two large contributions cancel need not have full relative accuracy.

The following errors are relative to the largest interface potential of the harmonic. The reference solves all matching conditions together with 80 digits, for the 12 nm stack treated below.

| $n$ | recursion | transfer matrix |
|---|---|---|
| 1 | $5.8\times10^{-16}$ | $1.8\times10^{-12}$ |
| 3 | $2.8\times10^{-16}$ | $3.6\times10^{-7}$ |
| 5 | $1.2\times10^{-16}$ | $9.1$ |
| 9 | $1.5\times10^{-16}$ | $4.1\times10^{13}$ |

In double precision $e^{kH}$ reaches $1/\varepsilon$ at $n=4.8$ for this stack, which agrees with the loss of all digits at $n=5$. The failure thus occurs in a film only 12 nm thick, because sharp walls require high harmonics.

## Two limits

**Thick layers.** When $\kappa h\gg1$, $t\to1$, $T\to0$ and $Z_b\to Z_c$. Let a polarized layer 1 lie below an unpolarized layer 2. Near their interface $D=\phi/Z_{c2}$ above and $D=P-\phi/Z_{c1}$ below. Continuity gives

$$\phi=\frac{P}{1/Z_{c1}+1/Z_{c2}}=\frac{P}{k\left(\sqrt{\epsilon_{x1}\epsilon_{z1}}+\sqrt{\epsilon_{x2}\epsilon_{z2}}\right)} .$$

For layers $10^5$ nm thick and $L=10$ nm, the recursion reproduces this value within a relative tolerance of $10^{-12}$.

**Uniform part.** As $k\to0$, $Z_ct\to Z_c\kappa h=h/\epsilon_z$ and $t/Z_c\to\epsilon_xk^2h\to0$. Therefore

$$Z_b=Z+h/\epsilon_z,\qquad T=1,\qquad G=0 .$$

These are capacitors in series. This branch is coded separately because $Z_c$ itself diverges. It carries the applied voltage and the mean polarization.

## Fields inside a layer

Let $y$ be the height above the lower face, $\phi_b,\phi_t$ the face potentials, $\alpha=e^{-\kappa y}$ and $\beta=e^{-\kappa(h-y)}$. The solution of $\phi''=\kappa^2\phi$ with these face values is $[\phi_b\sinh\kappa(h-y)+\phi_t\sinh\kappa y]/\sinh\kappa h$. Extracting the largest exponential from each hyperbolic function gives

$$\phi=\frac{\phi_b\alpha(1-\beta^2)+\phi_t\beta(1-\alpha^2)}{1-e^{-2\kappa h}},$$

$$E_z=-\frac{d\phi}{dy}=\kappa\,\frac{\phi_b\alpha(1+\beta^2)-\phi_t\beta(1+\alpha^2)}{1-e^{-2\kappa h}} .$$

The in-plane field is $E_x=k\phi\sin kx$. For very small $\kappa h$ the subtractions lose a factor of about $1/(\kappa h)$ in accuracy; $E_z=d/\epsilon_z$ at a face is then preferable.

At distance $y$ from the nearest face the harmonics decay as $e^{-\kappa y}$, so the series converges exponentially. At 0.25 nm below the spacer of the example, going from 200 to 400 harmonics changes $E_z$ by less than a relative $10^{-9}$.

On a charged interface this protection is lost. By the thick-layer limit $k\phi_n$ is proportional to $P_n$, hence to $1/n$. For $f=1/2$, at the wall $x=L/4$, the factor $\sin kx$ has the same sign as $P_n$, and the terms add as $\sum1/n$ over odd $n$. The in-plane field of a sharp wall diverges logarithmically there, so a peak field has meaning only with a stated distance or wall width.

The complete series was also tested against a two-dimensional finite-volume solution of $\nabla\cdot\mathbf D=0$, with anisotropic layers, $f=0.6$, ideal electrodes and 1 V applied. On the finer grid, the root-mean-square differences relative to the series were $9\times10^{-5}$ for $\phi$ on an interface and $6\times10^{-4}$ for both field components in mid-spacer.

## A hafnia–alumina laminate

Take TiN / 5 nm hafnium-zirconium oxide / 2 nm Al$_2$O$_3$ / 5 nm hafnium-zirconium oxide / TiN, short-circuited. Rough typical values are $P=20$ µC/cm², permittivities 30 and 9, and for the metal $\epsilon_m=5$, $\lambda=0.05$ nm. Stripes are 5 nm wide, so $L=10$ nm and $f=1/2$. Trapped charge at both spacer faces follows the domains and cancels 80% of the bound charge.

Dividing 0.20 C/m² by $\epsilon_0$ gives 22.588 V/nm. For $n=1$, $k=0.62832$ nm$^{-1}$ and $P_1=4(22.588)/\pi=28.760$ V/nm. The sheet charges are $\mp0.8P_1=\mp23.008$ V/nm at the lower and upper spacer faces.

**Downward sweep.** At the top $Z=0.009995$ nm and $e=ZP_1=0.28746$ V. In the upper ferroelectric $Z_c=0.053052$ nm and $t=0.99627$, so $N=1.1877$ and

$$Z_b=\frac{0.009995+0.053052(0.99627)}{1.1877}=0.05292\ \text{nm}.$$

With $T=0.07263$, $s_b=0.0209-1.5219=-1.5010$ V. The upper sheet charge adds $0.05292(23.008)=1.2175$ V, leaving $e=-0.2835$ V for the unpolarized spacer.

The spacer has $T=0.41978$ and gives $Z_b=0.16203$ nm, $s_b=-0.1190$ V. Sheet charge and polarization together add $0.16203(28.760-23.008)=0.9320$ V, so $e=0.8130$ V in the lower ferroelectric. There $T=0.02134$, $Z_b=0.05315$ nm and $s_b=-1.5113$ V.

**Closure and upward sweep.** At the bottom

$$D=\frac{1.5113}{0.05315+0.009995}=23.93\ \text{V/nm},\qquad \phi=-0.009995(23.93)=-0.239\ \text{V}.$$

Then $d_b=23.933-28.760=-4.827$ V/nm. With $G=4.645$ nm$^{-1}$, $d_t=0.02134(-4.827)-4.645(0.8130)=-3.879$ V/nm. The potential at the lower spacer face is $0.16203(-3.879)+0.8130=0.184$ V. The remaining two potentials are $-0.184$ and $0.239$ V, antisymmetric about mid-spacer because reflection in $z$ reverses the polarization.

**All harmonics.** At the centre of an up domain, $E_z$ is $-0.94$ MV/cm at 0.25 nm above the bottom electrode, $-0.56$ MV/cm in the middle of the lower ferroelectric and $-0.91$ MV/cm at 0.25 nm below the spacer. The negative sign means depolarization. In mid-spacer $E_z=+1.60$ MV/cm.

**Single domain, same charges and layers.** With $f=1$ only $k=0$ remains and $Z_m=0.01$ nm. The short circuit requires

$$(D-P)\frac{10}{30}+(D-0.8P)\frac{2}{9}+0.02D=0,$$

so $D=0.888P$. The ferroelectric field is $(D-P)/30=-0.84$ MV/cm and the spacer field $(D-0.8P)/9=2.21$ MV/cm. For this period and 80% compensation, stripes lower the domain-centre field in the middle of each layer. In the ferroelectric at 0.25 nm from an interface they raise its magnitude instead, from 0.84 MV/cm to 0.94 MV/cm near the electrode and 0.91 MV/cm near the spacer. The lowering in mid-layer is not a general rule: at 90% compensation the mid-spacer field is about 0.74 MV/cm with stripes and 0.67 MV/cm for the single domain.

**Role of trapped charge.** Without it the mid-spacer field is 8.50 MV/cm. By linearity the field is $a+(1-c)b$ for trapped fraction $c$. The two results, $a+b=8.50$ and $a+0.2b=1.60$, give $b=8.63$ and $a=-0.13$ MV/cm. The spacer-face charge dominates; the charge at the electrodes slightly opposes it. The value at $c=0$ is only the end point of the linear relation: there the ferroelectric field at the domain centre, 0.25 nm below the spacer, is $-4.3$ MV/cm, far above a rough coercive field of 1.2 MV/cm, so the prescribed polarization would not survive.

## What the model leaves out

Real laminates of this kind are polycrystalline, and their TiN contacts can carry thin interfacial oxides, which would enter as further layers. The chosen $\lambda/\epsilon_m=0.01$ nm describes a favourable contact without such an oxide. Of the assumptions varied here, the trapped charge frozen in the domain pattern has the largest effect on the mid-spacer field: between full and no compensation this field runs from $-0.13$ to 8.50 MV/cm.

That charge can change. At the centre of an up domain the lower spacer face holds trapped electrons, yet it is 0.33 V more positive than the upper face, because the compensation is incomplete. The field therefore holds these electrons in place and draws further ones down from the upper face. For this downhill transfer, a tunnelling estimate with a 3 eV barrier, mass $0.3m_e$ and attempt rate $10^{13}$ s$^{-1}$ has exponent 18.9, hence a time $e^{18.9}/10^{13}\approx2\times10^{-5}$ s. It assumes that filled initial and empty final states are available and depends strongly on the barrier. Such transfer raises the trapped fraction and lowers the spacer field, which at mid-spacer vanishes for $c=1+a/b\approx0.985$. With these inputs a fixed fraction of 80% suits microsecond pulses but not retention. The first part is fragile: a mass of $0.2m_e$ or a 2 eV barrier shortens the time to about $0.5$ µs. Thermal release from 1.4 eV traps at 358 K is much slower, about $5\times10^6$ s.

At least 0.25 nm from interfaces the peak total field is 3.1 MV/cm in the ferroelectric and 1.7 MV/cm in the spacer. These are 0.78 and 0.17 of rough breakdown fields of 4 and 10 MV/cm. The ferroelectric peak lies at a domain wall and points in the plane, so it should not be compared directly with a coercive field, which is measured along $z$. The largest $|E_z|$ at the same distance from the interfaces is about 1.6 MV/cm, found near a wall. This still exceeds a rough coercive field of 1.2 MV/cm, so rigid polarization is doubtful there.

Wall width matters at that peak. A profile $\tanh(x/\delta)$ is a sharp step convolved with $\operatorname{sech}^2(x/\delta)/(2\delta)$. Let $I$ be the Fourier integral of this kernel. Shifting the contour by $i\pi\delta$ multiplies the integral by $e^{-\pi k\delta}$ and encloses one double pole, at $x=i\pi\delta/2$. With $w=x-i\pi\delta/2$, $\operatorname{sech}^2(x/\delta)\approx-\delta^2/w^2$ near it, so the integrand $e^{ikx}\operatorname{sech}^2(x/\delta)/(2\delta)$ has the residue $-\tfrac{i}{2}k\delta\,e^{-\pi k\delta/2}$. Multiplying by $2\pi i$ gives $I(1-e^{-\pi k\delta})=\pi k\delta\,e^{-\pi k\delta/2}$. Each harmonic is thus multiplied by $a/\sinh a$, $a=\pi k\delta/2$. For $\delta=0.3$ nm the ferroelectric peak falls to 2.4 MV/cm, while the domain-centre fields 0.25 nm below the spacer and in mid-spacer change by less than 1%. The peak is therefore tied to the walls.

Lowering the ferroelectric's in-plane permittivity from 30 to 24 changes the mid-spacer field by 5%. The largest electrode surface potential, 0.20 V, is 4% of a rough 5 eV Fermi energy. This ratio alone does not justify the electrode model, because $\lambda=0.05$ nm is an effective parameter: a free-electron gas with that Fermi energy and $\epsilon_m=5$ would have a screening length of about 0.135 nm. With that value the surface potential rises to 0.43 V and the mid-spacer field falls to 1.46 MV/cm. The sharp-wall ferroelectric peak reaches 5.4 MV/cm, above the rough breakdown field, and the largest $|E_z|$ reaches 2.6 MV/cm. The margin to breakdown quoted above therefore holds only for the favourable contact. The numerical output lists the remaining intermediate values.

## Numbers as computed

```
Grid test, rms error of phi, E_z, E_x (coarse): 2.9e-04 2.3e-03 2.2e-03
Grid test, rms error of phi, E_z, E_x (fine): 8.6e-05 5.7e-04 6.0e-04
Input P = 20 uC/cm2; P/eps0 = 22.588 V/nm
Input layers: 5 / 2 / 5 nm; permittivities 30 / 9 / 30
Input period 10 nm; trapped fraction 0.80
Input electrode: permittivity 5, screening length 0.05 nm
n=1: k = 0.62832 1/nm; P_1/eps0 = 28.7602 V/nm
n=1: trapped charge/eps0, lower and upper spacer face = -23.0081, 23.0081 V/nm
n=1: electrode impedance = 0.009995 nm
n=1 upper ferroelectric: Zc = 0.053052 nm, tanh = 0.996272
   Z top = 0.009995 nm, e top = 0.287460 V, T = 0.072633, G = 15.81147 1/nm
   Z bottom = 0.052917 nm, s bottom before sheet charge = -1.501008 V
n=1 spacer: Zc = 0.176839 nm, tanh = 0.850134
   Z top = 0.052917 nm, e top = -0.283498 V, T = 0.419778, G = 3.83246 1/nm
   Z bottom = 0.162033 nm, s bottom before sheet charge = -0.119006 V
n=1 lower ferroelectric: Zc = 0.053052 nm, tanh = 0.996272
   Z top = 0.162033 nm, e top = 0.813015 V, T = 0.021338, G = 4.64504 1/nm
   Z bottom = 0.053152 nm, s bottom before sheet charge = -1.511316 V
n=1: D/eps0 at bottom electrode = 23.93322 V/nm
n=1: interface potentials, bottom to top (V): -0.23921 0.18441 -0.18441 0.23921
n=1: relative error, impedance 5.8e-16, transfer matrix 1.8e-12
n=3: relative error, impedance 2.8e-16, transfer matrix 3.6e-07
n=5: relative error, impedance 1.2e-16, transfer matrix 9.1e+00
n=9: relative error, impedance 1.5e-16, transfer matrix 4.1e+13
Harmonic where exp(kH) reaches 1/machine epsilon: 4.78
E_z up-domain centre, 0.25 nm above bottom electrode: -0.936 MV/cm
E_z up-domain centre, middle of lower ferroelectric: -0.564 MV/cm
E_z up-domain centre, 0.25 nm below spacer: -0.912 MV/cm
E_z up-domain centre, middle of spacer: 1.598 MV/cm
Single domain: E_z ferroelectric -0.843, spacer 2.209 MV/cm
No trapped charge: E_z spacer middle 8.500 MV/cm, peak |E| in spacer 8.99 MV/cm
Peak |E| at least 0.25 nm from interfaces: ferroelectric 3.127, spacer 1.685 MV/cm
Rough limits: coercive 1.2, breakdown ferroelectric 4.0, spacer 10.0 MV/cm
Ratios: peak/coercive 2.61, peak/breakdown ferroelectric 0.78, spacer 0.17
Wall half-width 0.3 nm changes E_z: below spacer -0.02 %, spacer middle -0.77 %
Peak |E| with that wall: ferroelectric 2.421, spacer 1.676 MV/cm
In-plane permittivity 24 changes E_z: below spacer -0.96 %, spacer middle 4.78 %
Potential drop across spacer at domain centre: 0.3299 V
Tunnelling input: barrier 3.0 eV, mass 0.3 m_e, attempt rate 1e+13 1/s
Tunnelling exponent 18.90; time through spacer 1.6e-05 s
Thermal release, depth 1.4 eV at 358 K: 5.1e+06 s
Largest electrode surface potential 0.1969 V; ratio to rough Fermi energy 5 eV: 0.039
```
